**Frozen one-centre strengths and the PAW force constant**

The program tests the identity C_PAW − C_frozen = Σ ρ′_frozen · K · ρ′_PAW on a one-dimensional model crystal with two atoms per cell. Here C is the force constant, ρ′ the response of the one-centre occupancies to a displacement, and K the second derivative of the one-centre energy with respect to those occupancies. It asserts that linear-response force constants agree with differences of self-consistent energies, both for the full functional and for the one linearised at the ground-state occupancies, at a symmetric and an off-centre geometry. It also asserts that the missing term agrees with the energy differences to 1% of its own size, that the forces of the two functionals coincide, and that the energy error grows as the square of a small displacement. Further assertions cover K, the responses of occupancies and strengths, rigid translation, and the case of unpseudised augmentation charges. The output shows a missing term of −1.40 × 10⁻⁵ hartree/bohr², which is 0.04% of the PAW force constant in this model. It also shows that unpseudised charges change the model's force constant from 0.036 to 0.068 hartree/bohr², so the two functionals are not equivalent here.

## Check in Python

```python
"""
Result under test: in PAW the one-centre strengths D1_ij = dG/drho_ij respond to
the occupancy change rho' through K = d2G/drho2.  Freezing them at their
ground-state values, with G linearised there, leaves energy and force at that
geometry intact but drops from the force constant the term
      C_paw - C_frozen = sum_atoms rho'_frozen . K . rho'_paw .
Model: 1D crystal, two closed-shell atoms per cell, Gamma point only.
Symbols: P density matrix, n smooth plus compensation density, rho one-centre
occupancies (pairs 00,01,10,11; 0 even, 1 odd), comp compensation charges,
G one-centre energy, S overlap.  Internal units: hartree, bohr (hbar = m = e = 1).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh

EV = sc.value('Hartree energy in eV')
ANG = sc.value('Bohr radius') * 1e10
AMU = sc.atomic_mass / sc.m_e
RATE = sc.value('Hartree energy') / sc.hbar

CELL, NGRID = 6.5, 48
DX = CELL / NGRID
X = np.arange(NGRID) * DX
DY = 1 / 16
Y = (np.arange(256) - 128) * DY          # atom-centred grid
CHARGE, SCREEN, SOFT_EE = 2.0, 3.0, 1.0
XC_A, XC_B = 0.4, 0.2                    # e_xc(n) = -A n^2/(1+B n)
R_CORE, R_PROJ, R_COMP = 0.4, 0.5, 0.6
MASS_A, MASS_B = 20.0, 10.0
STEP = 0.03
SMALL = 0.01                             # displacement for the growth test


def ddx(f, dx):
    """Spectral derivative along the last axis."""
    k = 2 * np.pi * np.fft.fftfreq(f.shape[-1], dx)
    k[f.shape[-1] // 2] = 0
    return np.fft.ifft(1j * k * np.fft.fft(f, axis=-1), axis=-1).real


def coulomb(x, soft):
    return np.exp(-x**2 / (2 * SCREEN**2)) / np.sqrt(x**2 + soft**2)


def periodic(func, centre):
    return sum(func(X - centre + m * CELL) for m in range(-4, 5))


wave_k = 2 * np.pi * np.fft.fftfreq(NGRID, DX)
KIN = np.fft.ifft((wave_k**2 / 2)[:, None] * np.fft.fft(np.eye(NGRID), axis=0),
                  axis=0).real
KIN = (KIN + KIN.T) / 2
U_CELL = sum(coulomb(X[:, None] - X[None, :] + m * CELL, SOFT_EE)
             for m in range(-4, 5))
U_ATOM = coulomb(Y[:, None] - Y[None, :], SOFT_EE)


def hxc(n, u, w):
    """Hartree plus xc: energy, potential, kernel (dv = kernel @ dn)."""
    den = 1 + XC_B * n
    energy = 0.5 * w * w * n @ u @ n - XC_A * w * np.sum(n**2 / den)
    pot = w * u @ n - XC_A * (2 * n + XC_B * n**2) / den**2
    return energy, pot, w * u + np.diag(-2 * XC_A / den**3)


def pair(f):
    return (f[:, None, :] * f[None, :, :]).reshape(4, -1)


def make_atom(beta, soft, well, unpseudised=False):
    def waves(y):
        g = np.exp(-y**2 / 2)
        c = np.exp(-y**2 / (2 * R_CORE**2))
        ps = np.pi**-0.25 * np.array([g, np.sqrt(2) * y * g])
        return ps, ps + beta * np.array([c, y / R_CORE * c])

    ps, ae = waves(Y)
    ps_pair, ae_pair = pair(ps), pair(ae)
    q = (ae_pair - ps_pair).sum(1) * DY
    dip = ((ae_pair - ps_pair) * Y).sum(1) * DY

    def comp(y):
        if unpseudised:
            p, a = waves(y)
            return pair(a) - pair(p)
        g = np.exp(-y**2 / (2 * R_COMP**2)) / (np.sqrt(2 * np.pi) * R_COMP)
        return np.outer(q, g) + np.outer(dip, y / R_COMP**2 * g)

    def raw(y):
        g = np.exp(-y**2 / (2 * R_PROJ**2))
        return np.array([g, y * g])

    norm = (raw(Y) * ps).sum(1) * DY

    def v_ion(y):
        return -CHARGE * coulomb(y, soft)

    v_ae = v_ion(Y) - well * np.exp(-Y**2 / (2 * R_CORE**2))
    dps, dae = ddx(ps, DY), ddx(ae, DY)
    kin = 0.5 * DY * (dae @ dae.T - dps @ dps.T).reshape(4)
    soft_pair = ps_pair + comp(Y)
    lin = kin + DY * (ae_pair @ v_ae - soft_pair @ v_ion(Y))
    return dict(q=q.reshape(2, 2), comp=comp, v_ion=v_ion, lin=lin,
                proj=lambda y: raw(y) / norm[:, None],
                ae=ae_pair, soft=soft_pair)


def one_centre(atom, rho, ref=None):
    """G, D1 and K; with ref given, G is linearised about ref."""
    r = rho if ref is None else ref
    e1, v1, k1 = hxc(r @ atom['ae'], U_ATOM, DY)
    e2, v2, k2 = hxc(r @ atom['soft'], U_ATOM, DY)
    energy = atom['lin'] @ r + e1 - e2
    d1 = atom['lin'] + DY * (atom['ae'] @ v1 - atom['soft'] @ v2)
    if ref is not None:
        return energy + d1 @ (rho - ref), d1, np.zeros((4, 4))
    kern = DY * (atom['ae'] @ k1 @ atom['ae'].T
                 - atom['soft'] @ k2 @ atom['soft'].T)
    return energy, d1, kern


def hartree_kernel(atom):
    """Hartree part of K; the rest of K is exchange-correlation."""
    return DY**2 * (atom['ae'] @ U_ATOM @ atom['ae'].T
                    - atom['soft'] @ U_ATOM @ atom['soft'].T)


def ion_energy(pos):
    """Screened point-ion repulsion and its second derivative."""
    if len(pos) == 1:
        return 0.0, 0.0
    r = np.abs(pos[0] - pos[1] + CELL * np.arange(-4, 5))
    g = np.exp(-r**2 / (2 * SCREEN**2)) / r
    slope_r = r / SCREEN**2 + 1 / r
    curv = (slope_r**2 - 1 / SCREEN**2 + 1 / r**2) * g
    return CHARGE**2 * g.sum(), CHARGE**2 * curv.sum()


def scf(atoms, pos, refs=None):
    na = len(atoms)
    refs = refs or [None] * na
    proj = [np.sqrt(DX) * periodic(a['proj'], r) for a, r in zip(atoms, pos)]
    comp = [periodic(a['comp'], r) for a, r in zip(atoms, pos)]
    vion = [periodic(a['v_ion'], r) for a, r in zip(atoms, pos)]
    S = np.eye(NGRID) + sum(p.T @ a['q'] @ p for a, p in zip(atoms, proj))

    def functional(n, rho):
        e, v, kern = hxc(n, U_CELL, DX)
        e += DX * sum(vion) @ n + ion_energy(pos)[0]
        v = v + sum(vion)
        H = KIN + np.diag(v)
        d1s, ks, ds = [], [], []
        for a in range(na):
            g, d1, k = one_centre(atoms[a], rho[a], refs[a])
            d = d1 + DX * comp[a] @ v
            H = H + proj[a].T @ d.reshape(2, 2) @ proj[a]
            e += g
            d1s.append(d1)
            ks.append(k)
            ds.append(d)
        return e, (H + H.T) / 2, v, kern, d1s, ks, ds

    def blob(y):
        return 2 * np.exp(-y**2 / 1.28) / np.sqrt(1.28 * np.pi)

    n = sum(periodic(blob, r) for r in pos)
    H = functional(n, [np.array([1.5, 0, 0, 0])] * na)[1]
    hams, errs = [], []
    for _ in range(300):
        C = eigh(H, S)[1][:, :na]
        P = 2 * C @ C.T
        rho = [(p @ P @ p.T).reshape(4) for p in proj]
        n = np.diag(P) / DX + sum(r @ c for r, c in zip(rho, comp))
        e, H, v, kern, d1s, ks, ds = functional(n, rho)
        err = H @ P @ S
        err = (err - err.T).ravel()
        if np.abs(err).max() < 1e-10:
            break
        hams, errs = (hams + [H])[-8:], (errs + [err])[-8:]
        if len(errs) > 1:                # residual-minimising extrapolation
            A = np.array([x - err for x in errs[:-1]]).T
            g = np.linalg.lstsq(A, -err, rcond=None)[0]
            H = H + sum(c * (h - hams[-1]) for c, h in zip(g, hams[:-1]))
    else:
        raise RuntimeError('self-consistency not reached')
    eps, V = eigh(H, S)
    return dict(E=e + np.sum(KIN * P), P=P, V=V, eps=eps, H=H, n=n, rho=rho,
                v=v, kern=kern, D1=d1s, K=ks, D=ds, proj=proj, comp=comp,
                vion=vion, pos=pos, atoms=atoms)


def response(st, disp, freeze=False):
    """DFPT for atom displacements disp*lambda; freeze drops K everywhere."""
    atoms, na = st['atoms'], len(st['atoms'])
    P, V, eps, H, v = (st[k] for k in ('P', 'V', 'eps', 'H', 'v'))
    p, q, rho = st['proj'], st['comp'], st['rho']
    C, eo = V[:, :na], eps[:na]
    K = [k * (0 if freeze else 1) for k in st['K']]
    first = lambda f: [-d * ddx(x, DX) for d, x in zip(disp, f)]
    p1, q1, w1 = first(p), first(q), first(st['vion'])
    p2, q2, w2 = first(p1), first(q1), first(w1)
    A = range(na)
    sand = lambda a, M, b: (a @ M @ b.T).reshape(4)
    S1 = sum(p1[a].T @ atoms[a]['q'] @ p[a] for a in A)
    S1 = S1 + S1.T
    S2 = sum(p2[a].T @ atoms[a]['q'] @ p[a]
             + p1[a].T @ atoms[a]['q'] @ p1[a] for a in A)
    S2 = S2 + S2.T
    r_exp = [sand(p1[a], P, p[a]) + sand(p[a], P, p1[a]) for a in A]

    def step(y):
        n1, r1 = y[:NGRID], y[NGRID:].reshape(na, 4)
        v1 = sum(w1) + st['kern'] @ n1
        H1 = np.diag(v1)
        parts = []
        for a in A:
            part = (DX * q1[a] @ v, DX * q[a] @ v1, K[a] @ r1[a])
            cross = p1[a].T @ st['D'][a].reshape(2, 2) @ p[a]
            H1 = H1 + cross + cross.T + p[a].T @ sum(part).reshape(2, 2) @ p[a]
            parts.append(part)
        U = V.T @ H1 @ C - (V.T @ S1 @ C) * eo
        U[na:] /= eo[None, :] - eps[na:, None]
        U[:na] = -0.5 * C.T @ S1 @ C
        C1 = V @ U
        P1 = 2 * (C1 @ C.T + C @ C1.T)
        r_out = [r_exp[a] + sand(p[a], P1, p[a]) for a in A]
        n_out = np.diag(P1) / DX + sum(r_out[a] @ q[a] + rho[a] @ q1[a]
                                       for a in A)
        return np.concatenate([n_out] + r_out), v1, H1, C1, P1, parts

    size = NGRID + 4 * na
    y0 = step(np.zeros(size))[0]
    M = np.array([step(row)[0] - y0 for row in np.eye(size)]).T
    y = np.linalg.solve(np.eye(size) - M, y0)
    _, v1, H1, C1, P1, parts = step(y)
    n1, r1 = y[:NGRID], y[NGRID:].reshape(na, 4)
    lam1 = C1.T @ H @ C + C.T @ H @ C1 + C.T @ H1 @ C
    W = 2 * (C * eo) @ C.T
    W1 = 2 * ((C1 * eo) @ C.T + (C * eo) @ C1.T + C @ lam1 @ C.T)
    curv = DX * (sum(w2) @ st['n'] + sum(w1) @ n1)
    curv -= np.sum(W1 * S1) + np.sum(W * S2)
    if na == 2:
        curv += ion_energy(st['pos'])[1] * (disp[0] - disp[1])**2
    for a in A:
        dr = (sand(p2[a], P, p[a]) + 2 * sand(p1[a], P, p1[a])
              + sand(p[a], P, p2[a]) + sand(p1[a], P1, p[a])
              + sand(p[a], P1, p1[a]))
        n_exp = r_exp[a] @ q[a] + rho[a] @ q1[a]
        dn = dr @ q[a] + (r_exp[a] + r1[a]) @ q1[a] + rho[a] @ q2[a]
        curv += DX * (v1 @ n_exp + v @ dn)
        curv += (K[a] @ r1[a]) @ r_exp[a] + st['D1'][a] @ dr
    return curv, r1, parts


def stencil(atoms, pos, refs=None):
    return [scf(atoms, [pos[0] + m * STEP, pos[1]], refs) for m in range(-2, 3)]


def slope(f):
    return (f[0] - 8 * f[1] + 8 * f[3] - f[4]) / (12 * STEP)


def curvature(states):
    e = [s['E'] for s in states]
    return (-e[0] + 16 * e[1] - 30 * e[2] + 16 * e[3] - e[4]) / (12 * STEP**2)


def study(atoms, pos):
    """DFPT against energy differences, full and linearised functional."""
    full = stencil(atoms, pos)
    st = full[2]
    lin = stencil(atoms, pos, st['rho'])
    c_full, r_full, parts = response(st, (1, 0))
    c_froz, r_froz, _ = response(st, (1, 0), freeze=True)
    term = lambda a, b: sum(x @ k @ y for x, k, y in zip(a, st['K'], b))
    out = dict(full=full, lin=lin, st=st, C=c_full, Cf=c_froz, r=r_full,
               rf=r_froz, parts=parts, C_fd=curvature(full),
               Cf_fd=curvature(lin), cross=term(r_froz, r_full),
               both_full=term(r_full, r_full), both_froz=term(r_froz, r_froz),
               F=-slope([s['E'] for s in full]),
               F_lin=-slope([s['E'] for s in lin]))
    assert abs(out['C'] - out['C_fd']) < 1e-6
    assert abs(out['Cf'] - out['Cf_fd']) < 1e-6
    miss = abs(out['C_fd'] - out['Cf_fd'] - out['cross'])
    assert miss < 5e-7
    assert miss < 0.01 * abs(out['cross'])   # resolved on its own scale
    assert abs(out['F'] - out['F_lin']) < 1e-7
    for a in range(2):                   # occupancies and strengths respond
        assert np.allclose(slope([s['rho'][a] for s in full]), r_full[a],
                           atol=1e-5)
        assert np.allclose(slope([s['D'][a] for s in full]), sum(parts[a]),
                           atol=1e-5)
    return out


PAR_A, PAR_B = (0.4, 0.7, 0.7), (0.3, 0.9, 0.5)
atoms = [make_atom(*PAR_A), make_atom(*PAR_B)]
centre = [CELL / 4, 3 * CELL / 4]
sym = study(atoms, centre)
off = study(atoms, [centre[0] + 0.3, centre[1]])
st = sym['st']
gap = st['eps'][2] - st['eps'][1]
electrons = st['n'].sum() * DX
assert gap > 0.02 and abs(electrons - 4) < 1e-8

# D1 and K against differences of the one-centre energy
direction, d = np.array([0.3, 0.2, 0.2, -0.1]), 1e-3
plus = one_centre(atoms[0], st['rho'][0] + d * direction)
minus = one_centre(atoms[0], st['rho'][0] - d * direction)
assert abs((plus[0] - minus[0]) / (2 * d) - st['D1'][0] @ direction) < 1e-6
assert np.allclose((plus[1] - minus[1]) / (2 * d), st['K'][0] @ direction,
                   atol=1e-6)

# rigid translation costs nothing; inversion allows only the even-odd element
rigid = response(st, (1, 1))[0]
assert abs(rigid) < 1e-6
assert max(abs(sym['r'][a][i]) for a in (0, 1) for i in (0, 3)) < 1e-6
assert abs(off['r'][0][0]) > 1e-4

# the energy error grows with the square of a small displacement
err1, err2 = [scf(atoms, [centre[0] + m * SMALL, centre[1]])['E']
              - scf(atoms, [centre[0] + m * SMALL, centre[1]], st['rho'])['E']
              for m in (1, 2)]
assert abs(err2 / err1 - 4) < 0.1

# unpseudised augmentation: frozen-strength DFPT must match the full energy
atoms_x = [make_atom(*PAR_A, True), make_atom(*PAR_B, True)]
full_x = stencil(atoms_x, centre)
c_x = curvature(full_x)
assert abs(response(full_x[2], (1, 0), freeze=True)[0] - c_x) < 1e-6

# ultrasoft-like table of strengths taken from one-atom cells
ref = [scf([a], [r])['rho'][0] for a, r in zip(atoms, centre)]
table = stencil(atoms, centre, ref)
c_table = curvature(table)

mu = MASS_A * MASS_B / (MASS_A + MASS_B)
CONV = EV / ANG**2


def thz(c):
    """Frequency; a negative value stands for an unstable mode."""
    return np.sign(c) * np.sqrt(abs(c) / (mu * AMU)) * RATE / (2e12 * np.pi)


def show(label, value, unit, fmt='.6f'):
    print(f'{label}: {value:{fmt}} {unit}')


show('cell length', CELL, 'bohr', '.2f')
show('ion charge of each atom', CHARGE, 'e', '.1f')
show('screening length', SCREEN, 'bohr', '.1f')
show('electron softening length', SOFT_EE, 'bohr', '.1f')
print('atom A, B core amplitude (bohr^-1/2):', PAR_A[0], PAR_B[0])
print('atom A, B ion softening (bohr):', PAR_A[1], PAR_B[1])
print('atom A, B core well (hartree):', PAR_A[2], PAR_B[2])
print('xc parameters A (hartree bohr), B (bohr):', XC_A, XC_B)
print('core, projector, compensation widths (bohr):', R_CORE, R_PROJ, R_COMP)
print('masses A, B (u):', MASS_A, MASS_B)
show('electrons per cell', electrons, '', '.6f')
show('gap at Gamma', gap, 'hartree', '.4f')
for a, name in enumerate('AB'):
    print(f'{name} occupancies 00, 01, 11:', np.round(st['rho'][a][[0, 1, 3]], 5))
    show(f'{name} kernel K(01,01)', st['K'][a][1, 1], 'hartree')
    show(f'{name} Hartree part of it', hartree_kernel(atoms[a])[1, 1], 'hartree')
    show(f'{name} rho01 response, PAW', sym['r'][a][1], '1/bohr')
    show(f'{name} rho01 response, frozen', sym['rf'][a][1], '1/bohr')
for label, val in zip(('moving Q', 'potential response', 'K rho1'),
                      sym['parts'][0]):
    show(f'A strength D01 response, {label}', val[1], 'hartree/bohr')
U2 = 'hartree/bohr^2'
show('C PAW, DFPT', sym['C'], U2, '.8f')
show('C PAW, energy differences', sym['C_fd'], U2, '.8f')
show('C frozen, DFPT', sym['Cf'], U2, '.8f')
show('C frozen, energy differences', sym['Cf_fd'], U2, '.8f')
show('missing term, frozen.K.PAW', sym['cross'], U2, '.8f')
show('same with PAW response twice', sym['both_full'], U2, '.8f')
show('same with frozen response twice', sym['both_froz'], U2, '.8f')
show('missing term over C PAW', 100 * sym['cross'] / sym['C'], '%', '.4f')
show('C PAW', sym['C'] * CONV, 'eV/angstrom^2', '.5f')
show('C frozen', sym['Cf'] * CONV, 'eV/angstrom^2', '.5f')
show('frequency PAW', thz(sym['C']), 'THz', '.5f')
show('frequency frozen', thz(sym['Cf']), 'THz', '.5f')
show(f'energy, PAW minus frozen, at {SMALL} bohr', err1, 'hartree', '.4e')
show('energy error ratio, doubled displacement', err2 / err1, '', '.4f')
show('rigid-translation force constant', rigid, U2, '.1e')
show('off-centre (0.3 bohr) force PAW', off['F'], 'hartree/bohr', '.7f')
show('off-centre force frozen', off['F_lin'], 'hartree/bohr', '.7f')
show('off-centre A rho00 response', off['r'][0][0], '1/bohr')
show('off-centre C PAW', off['C'], U2, '.8f')
show('off-centre C frozen', off['Cf'], U2, '.8f')
show('off-centre missing term', off['cross'], U2, '.8f')
show('C with unpseudised Q', c_x, U2, '.8f')
show('C with one-atom-cell strengths', c_table, U2, '.8f')
show('energy shift from those strengths', table[2]['E'] - st['E'], 'hartree')
print('one-atom-cell rho00 of A, B:', np.round([r[0] for r in ref], 5))
print('success')
```

Running it gives:

```
cell length: 6.50 bohr
ion charge of each atom: 2.0 e
screening length: 3.0 bohr
electron softening length: 1.0 bohr
atom A, B core amplitude (bohr^-1/2): 0.4 0.3
atom A, B ion softening (bohr): 0.7 0.9
atom A, B core well (hartree): 0.7 0.5
xc parameters A (hartree bohr), B (bohr): 0.4 0.2
core, projector, compensation widths (bohr): 0.4 0.5 0.6
masses A, B (u): 20.0 10.0
electrons per cell: 4.000000 
gap at Gamma: 1.0078 hartree
A occupancies 00, 01, 11: [1.29035 0.      0.     ]
A kernel K(01,01): -0.040361 hartree
A Hartree part of it: 0.023665 hartree
A rho01 response, PAW: -0.009450 1/bohr
A rho01 response, frozen: -0.008868 1/bohr
B occupancies 00, 01, 11: [ 1.40597 -0.      -0.     ]
B kernel K(01,01): -0.025336 hartree
B Hartree part of it: 0.015524 hartree
B rho01 response, PAW: -0.002334 1/bohr
B rho01 response, frozen: -0.002141 1/bohr
A strength D01 response, moving Q: 0.319349 hartree/bohr
A strength D01 response, potential response: -0.323313 hartree/bohr
A strength D01 response, K rho1: 0.000763 hartree/bohr
C PAW, DFPT: 0.03595780 hartree/bohr^2
C PAW, energy differences: 0.03595777 hartree/bohr^2
C frozen, DFPT: 0.03597184 hartree/bohr^2
C frozen, energy differences: 0.03597180 hartree/bohr^2
missing term, frozen.K.PAW: -0.00001404 hartree/bohr^2
same with PAW response twice: -0.00001497 hartree/bohr^2
same with frozen response twice: -0.00001316 hartree/bohr^2
missing term over C PAW: -0.0390 %
C PAW: 3.49415 eV/angstrom^2
C frozen: 3.49551 eV/angstrom^2
frequency PAW: 11.31793 THz
frequency frozen: 11.32014 THz
energy, PAW minus frozen, at 0.01 bohr: -7.0181e-10 hartree
energy error ratio, doubled displacement: 4.0007 
rigid-translation force constant: -2.0e-11 hartree/bohr^2
off-centre (0.3 bohr) force PAW: -0.0122722 hartree/bohr
off-centre force frozen: -0.0122722 hartree/bohr
off-centre A rho00 response: 0.002763 1/bohr
off-centre C PAW: 0.05140073 hartree/bohr^2
off-centre C frozen: 0.05141885 hartree/bohr^2
off-centre missing term: -0.00001811 hartree/bohr^2
C with unpseudised Q: 0.06816276 hartree/bohr^2
C with one-atom-cell strengths: 0.03593932 hartree/bohr^2
energy shift from those strengths: -0.000005 hartree
one-atom-cell rho00 of A, B: [1.28489 1.39039]
success
```
